# Electron density and oxygen pressure in indium oxide with indium interstitials

## Problem

Indium oxide, $\mathrm{In_2O_3}$, is held at temperature $T$ in oxygen gas of pressure $p$ until solid and gas are in equilibrium. The oxide loses some oxygen. The indium left over goes into empty interstitial positions as triply ionized atoms, $\mathrm{In}_i^{3+}$, and the charge of these ions is balanced only by conduction electrons.

(a) Show that at fixed temperature the electron density obeys $n\propto p^{-3/16}$.

(b) Evaluate $n$ at 1200 K for oxygen pressures of 0.01, 1 and 100 Torr, with the parameters given in the solution. By what factor must the pressure be lowered to double $n$?

(c) Find how far the neglected effects would move the result at 1 Torr.

## Hints

1. Write the reaction that makes one interstitial ion. Balance indium, oxygen and charge separately. How many $\mathrm{O_2}$ molecules leave?
2. In equilibrium, making one more ion together with its electrons and its released gas changes the total free energy by nothing. Each dilute species contributes the logarithm of its density or pressure.
3. The electron chemical potential appears both in the ion density and in the electron density. Eliminate it.
4. You then have one equation for two densities. Neutrality supplies the other.

## Solution

### (a) The pressure law

**The reaction.** Let $a$ formula units of oxide give one ion, $b$ electrons and $d$ oxygen molecules:

$$a\,\mathrm{In_2O_3}\;\to\;\mathrm{In}_i^{3+}+b\,e^-+d\,\mathrm{O_2}.$$

Indium requires $2a=1$, oxygen requires $3a=2d$, and charge requires $0=3-b$. Hence $a=\tfrac12$, $d=\tfrac34$ and $b=3$:

$$\tfrac12\,\mathrm{In_2O_3}\;\to\;\mathrm{In}_i^{3+}+3e^-+\tfrac34\,\mathrm{O_2}.$$

The crystal shrinks by half a formula unit, so no vacant lattice sites are left behind.

**The gas.** At fixed temperature the chemical potential of a gas changes by $d\mu_{\rm gas}=v\,dp$, where $v$ is the volume per molecule. For an ideal gas $v=kT/p$, and integration from a reference pressure $p_0$ gives

$$\mu_{\rm gas}(p)=\mu_{\rm gas}(p_0)+kT\ln P,\qquad P=\frac{p}{p_0}.$$

We take $p_0=760$ Torr. Each ion releases $\tfrac34$ of a molecule, so its cost contains the term $\tfrac34kT\ln P$.

**The ions.** Let $\mu$ be the electron chemical potential, measured from the conduction-band edge. Let $g$ be the free energy needed to make one ion when $\mu=0$ and $p=p_0$, leaving out the entropy of choosing a site. We take $g$ to be independent of $p$. Since three electrons are added to the crystal, the cost of one ion at a given site is

$$g+3\mu+\tfrac34kT\ln P .$$

If $N$ ions occupy $M$ equivalent sites, there are $M!/[N!(M-N)!]$ arrangements. Adding one ion multiplies this number by $(M-N)/(N+1)$, which is close to $(M-N)/N$ for large $N$. The entropy therefore lowers the free energy by $kT\ln[(M-N)/N]$. Equilibrium means that the total change vanishes:

$$g+3\mu+\tfrac34kT\ln P-kT\ln\frac{M-N}{N}=0 .$$

For $N\ll M$ the last fraction is $M/N=N_s/c$, where $N_s$ is the density of sites and $c$ the density of ions. Solving for $c$,

$$c=N_s\,e^{-(g+3\mu)/kT}\,P^{-3/4}. \tag{1}$$

**The electrons.** We use atomic units in the algebra ($\hbar=e=m_e=1$), with a band energy $k^2/2m$, where $k$ in this expression is the wave number. If $\mu$ lies several $kT$ below the band edge, the occupation of a state is nearly $e^{(\mu-k^2/2m)/kT}$. With two spin states,

$$n=2\,e^{\mu/kT}\int\frac{d^3k}{(2\pi)^3}\,e^{-k^2/2mkT}
=2\,e^{\mu/kT}\,\frac{(2\pi mkT)^{3/2}}{(2\pi)^3}.$$

Since $(2\pi)^3=(4\pi^2)^{3/2}$, this is

$$n=N_c\,e^{\mu/kT},\qquad N_c=2\left(\frac{mkT}{2\pi}\right)^{3/2}. \tag{2}$$

**Elimination of $\mu$.** Equation (2) gives $e^{-3\mu/kT}=(N_c/n)^3$. Inserting this in (1) and multiplying by $n^3$,

$$c\,n^3=K\,P^{-3/4},\qquad K=N_sN_c^3e^{-g/kT}. \tag{3}$$

**Neutrality.** The positive charge density is $3c$ and the negative one is $n$, so $c=n/3$. Equation (3) becomes $n^4=3K\,P^{-3/4}$, and the fourth root is

$$\boxed{\,n=(3K)^{1/4}\left(\frac{p}{p_0}\right)^{-3/16}\,} \tag{4}$$

At fixed temperature $K$ is constant, which proves the stated law for dilute, non-interacting charges. The 3 in the exponent comes from the $\tfrac34$ molecule of oxygen. The 16 is $4\times4$: one factor is the denominator of $\tfrac34$, and the other counts the four charged particles made together, one ion and three electrons. Lower oxygen pressure favours the release of oxygen and so raises $n$. The dependence is weak because every new ion also adds electrons, which raise $\mu$ and make the next ion more costly.

### (b) Numbers at 1200 K

The inputs are $m=0.2$, $N_s=1.00\times10^{22}\ \mathrm{cm^{-3}}$ and $g=3.40$ eV. The mass is a rough typical value for indium oxide; $N_s$ and $g$ are chosen model values. At 1200 K, $kT=0.10341$ eV, and (2), converted from atomic units, gives $N_c=1.796\times10^{19}\ \mathrm{cm^{-3}}$. Then

$$K=(1.00\times10^{22})(1.796\times10^{19})^3e^{-3.40/0.10341}\ \mathrm{cm^{-12}}
=3.04\times10^{65}\ \mathrm{cm^{-12}}.$$

The prefactor in (4) is $(3K)^{1/4}=3.09\times10^{16}\ \mathrm{cm^{-3}}$, which is the electron density at 760 Torr. At 1 Torr the pressure factor is $760^{3/16}=3.47$, so $n=1.07\times10^{17}\ \mathrm{cm^{-3}}$. A change of pressure by 100 changes $n$ by $100^{3/16}=2.37$:

| $p$ (Torr) | $n$ ($\mathrm{cm^{-3}}$) | $c=n/3$ ($\mathrm{cm^{-3}}$) |
|---|---|---|
| 0.01 | $2.54\times10^{17}$ | $8.47\times10^{16}$ |
| 1 | $1.07\times10^{17}$ | $3.57\times10^{16}$ |
| 100 | $4.52\times10^{16}$ | $1.51\times10^{16}$ |

To double $n$ at fixed temperature, the pressure must fall by a factor $x$ with $x^{3/16}=2$, so $x=2^{16/3}=40.3$ in the ideal model. The Coulomb interaction among the charges, estimated roughly in variation 2, would reduce this factor to about 24 when starting from 1 Torr. The same estimate would raise the three densities of the table by about 49 %, 27 % and 16 %.

**A check by counting.** The same densities can be found without equations (1), (3) and (4); only the value of $N_c$ is taken from (2). Take a closed vessel with a crystal of volume $V$ and $G_0$ gas molecules. When $N$ ions have formed, there are $3N$ electrons and $G=G_0+\tfrac34N$ molecules. The statistical weight of this state is

$$W(N)=\binom{M}{N}e^{-Ng/kT}\,\frac{(N_cV)^{3N}}{(3N)!}\,\frac{(G_0p_0/p)^{G}}{G!}.$$

The factors count site choices, the formation cost, dilute electrons in the band and ideal gas molecules. The last factor sets the energy zero of oxygen so that its chemical potential vanishes at $p_0$, as in the definition of $g$. The mean density $3\langle N\rangle/V$ was summed with the inputs above, for a crystal holding thousands of ions and a gas so large that the released oxygen hardly alters its pressure. It agrees with (4) to the digits of the table, and the exponent between 0.01 and 100 Torr is $-0.18750$, as is $-3/16$. This tests the derivation within the model, not the model itself.

### (c) What the model leaves out

All numbers here are for 1 Torr and 1200 K. Unless stated otherwise, each effect is taken alone, with the other inputs held fixed.

**Site filling.** The filled fraction of sites is $c/N_s=3.6\times10^{-6}$, so replacing $M-N$ by $M$ was harmless.

**Fermi statistics.** From (2), $\mu=kT\ln(n/N_c)=-0.53$ eV, about five $kT$ below the band edge. To find the first correction, write $\eta=\mu/kT$ and expand the Fermi occupation in powers of $e^\eta$. The second term has twice the exponent, so its Gaussian integral is smaller by $2^{3/2}$:

$$n\simeq N_c\left(e^\eta-\frac{e^{2\eta}}{\sqrt8}\right)
\quad\Rightarrow\quad
\eta\simeq\ln\frac{n}{N_c}+r,\qquad r=\frac{n}{\sqrt8\,N_c}.$$

Equation (1) then gives $4\ln n+3r=\ln(3K)-\tfrac34\ln P$. Since $r\propto n$, differentiation gives the exponent $-\tfrac34/(4+3r)$. Here $r=0.0021$. The density falls by 0.16 % and the exponent becomes $-0.1872$.

**Electron capture.** Suppose an ion can bind one electron with energy $E_b$, in either spin state. Relative to the bare ion, the bound states have weight $2e^{(\mu+E_b)/kT}=2(n/N_c)e^{E_b/kT}$. With the chosen value $E_b=0.10$ eV the ratio of doubly to triply charged ions is 0.031. Triple ionization is then a good approximation, but the real level may be deeper. A hydrogen-like level around a charge of 3, with $m=0.2$ and the relative permittivity $\varepsilon=9.0$ used in variation 2, has the depth $3^2m/2\varepsilon^2$ in atomic units, which is 0.30 eV. The ratio would then be about 0.2. Capture lets more ions form, so $n$ would rise by about 4 %, and the exponent would be about $-0.194$. These figures count the lowest level only. Adding the next hydrogen-like shell would give a ratio near 0.3, a rise of about 5 % and an exponent near $-0.197$, but such shallow states overlap with the screening treated in variation 2. Triple ionization is then only a fair approximation, and a still deeper level would spoil it.

**Holes.** The argument for (2), applied to the valence band, gives a hole density $N_cN_ve^{-E_g/kT}/n$. Here $N_v$ is $N_c$ with the hole mass in place of $m$. A rough hot band gap $E_g=2.0$ eV and hole mass 2.0 give 0.0035 holes per electron. The ratio depends exponentially on the gap, so it is an order of magnitude.

**Band shape.** In a conduction band with $E(1+\alpha E)=k^2/2m$, the density of states is proportional to

$$\sqrt{E(1+\alpha E)}\,(1+2\alpha E)\simeq\sqrt E\,\left(1+\tfrac52\alpha E\right).$$

The thermal average of $E$ with weight $\sqrt E\,e^{-E/kT}$ is $\tfrac32kT$, so $N_c$ grows by about $1+\tfrac{15}{4}\alpha kT$. For a rough $\alpha=0.4$ per eV the full integral gives a factor 1.16. Since $n\propto N_c^{3/4}$, $n$ rises by 12 %. At fixed temperature this factor is constant and leaves the exponent unchanged.

Two larger questions remain: other donors, and the Coulomb interaction among the charges. They are the subject of the variations.

**Beside real material.** Undoped indium oxide often has electron densities of very roughly $10^{17}$ to $10^{19}\ \mathrm{cm^{-3}}$. The example lies at the lower end because $g$ was chosen to put it there, so its absolute densities are not predictions. Real crystals and films also contain oxygen vacancies and impurities, which breaks the assumption of a single donor; variation 1 gives the resulting change of exponent when the others are donors. Fixed acceptors would instead lower $n$ and make its dependence on pressure steeper. The law further requires time for the defects to equilibrate at the anneal temperature. If they freeze in on cooling, $p$ and $T$ mean the values at which they last equilibrated, and (4) gives the electron density at that temperature, not after cooling. In the cold crystal the ions may capture electrons. With the single level $E_b=0.10$ eV of part (c), each ion of the 1 Torr example would supply only about 2.2 electrons at 300 K instead of 3, and a deeper level would leave fewer. Finally, $n=3c$ describes the interior of a layer. The screening length found in variation 2 is about 11 nm, so a film of similar thickness cannot be treated as neutral throughout if its surfaces carry charge.

## Variation 1: other donors share the charge

*Doubly ionized oxygen vacancies, of density $v$, and fixed donors, of density $N_D$ and charge one, are also present. What is the local exponent $s=d\ln n/d\ln P$?*

A vacancy forms when one oxygen atom leaves its site as gas. It releases two electrons and half a molecule. The reasoning that led to (3) now gives $v\,n^2\propto P^{-1/2}$. Thus

$$c\propto n^{-3}P^{-3/4}=(nP^{1/4})^{-3},\qquad
v\propto n^{-2}P^{-2/4}=(nP^{1/4})^{-2}.$$

Both have the form $(nP^{1/4})^{-z}$, where $z$ is the charge. Fixed donors fit the same pattern with $z=0$, because their density does not respond. Neutrality is $n=3c+2v+N_D$. Let $f_3$, $f_2$ and $f_0$ be the shares of the positive charge carried by the three kinds. Differentiating neutrality and dividing by $n$,

$$d\ln n=f_3\,d\ln c+f_2\,d\ln v
=-(3f_3+2f_2)\left(d\ln n+\tfrac14\,d\ln P\right).$$

With $Z=3f_3+2f_2$, collecting the terms in $d\ln n$ gives

$$s=-\frac{Z}{4(1+Z)} .$$

Interstitials alone have $Z=3$ and return $-3/16$. If vacancies carry 10 % of the charge, $Z=2.9$ and $s=-0.1859$. If fixed donors carry 10 %, $Z=2.7$ and $s=-0.1824$. Vacancies alone have $Z=2$ and $s=-1/6=-0.1667$. When fixed donors dominate, $Z\to0$ and $n$ stops responding to pressure.

The shares themselves change with pressure. If fixed donors carry half the charge at 1 Torr and interstitials the rest, the local exponent goes from $-0.174$ at 0.01 Torr to $-0.074$ at 100 Torr, so no single power law holds. If vacancies take the place of the fixed donors, the exponent changes by only about 0.003 over the same range, and the mixture looks almost like a single power law. The two pure laws differ by only 0.021 in the exponent, which makes a slope weak evidence for one defect over the other.

## Variation 2: the charges screen one another

*Estimate how the Coulomb interaction among ions and electrons changes $n$ and the exponent. Use a static relative permittivity $\varepsilon=9.0$, a rough typical value.*

Place a charge $z$ at the origin and let $\phi$ be the electrostatic potential around it. If $\phi$ is small compared with $kT$, a species of density $n_i$ and charge $z_i$ changes its density by $-n_iz_i\phi/kT$. Away from the origin, Poisson's equation becomes

$$\nabla^2\phi=\kappa^2\phi,\qquad
\kappa^2=\frac{4\pi}{\varepsilon kT}\sum_i n_iz_i^2
=\frac{4\pi(9c+n)}{\varepsilon kT}=\frac{16\pi n}{\varepsilon kT},$$

where the last step uses $c=n/3$. The solution that decays at large distance and approaches $z/\varepsilon r$ near the charge is $\phi=ze^{-\kappa r}/\varepsilon r$. Subtracting $z/\varepsilon r$ and letting $r\to0$ leaves the potential of the surrounding cloud at the charge, $-z\kappa/\varepsilon$. Building up the charge from 0 to $z$ in this potential gives the energy

$$\int_0^z\left(-\frac{z'\kappa}{\varepsilon}\right)dz'=-\frac{z^2\kappa}{2\varepsilon}.$$

The ions supply $9c=3n$ of the $4n$ in $\kappa^2$, so three quarters of each cloud is formed by ions, which must be mobile at this temperature. The interaction energy divides between ion-ion, ion-electron and electron-electron pairs as $(9c)^2:2(9c)n:n^2=9:6:1$, so most of it comes from ions avoiding one another and less from ion-electron attraction. One ion and three electrons together gain $(9+3)\kappa/2\varepsilon=6\kappa/\varepsilon$. Their formation cost falls by this amount, which multiplies the right side of (3) by $e^D$:

$$4\ln n=\ln(3K)-\tfrac34\ln P+D,\qquad D=\frac{6\kappa}{\varepsilon kT}.$$

Since $\kappa\propto\sqrt n$, we have $dD/d\ln n=D/2$. Differentiating with respect to $\ln P$ gives $4s=-\tfrac34+\tfrac12Ds$, and therefore

$$s=-\frac{3/4}{4-D/2}.$$

At the ideal density for 1 Torr the screening length $1/\kappa$ is 11 nm, and the shifts are $-0.066$ eV for an ion and $-0.007$ eV for an electron. Solving for $n$ and $D$ together gives $D=0.96$. The density is then larger than the ideal one by the factor $e^{D/4}=1.27$, and $s=-0.213$ instead of $-0.1875$.

This is the largest correction found for the interstitial model. Within the linear estimate it moves the exponent by 0.025, comparable to the 0.021 between the two pure defect laws; which is larger cannot be decided at this level, since two ions repel by $kT$ at 14 nm, which is more than the screening length. It is also a rough estimate: the ion shift is about 0.6 $kT$ at the ideal density and 0.7 $kT$ at the self-consistent one, so the response is not truly linear, and the thermal wavelength of the electrons, 4.8 nm, is not small beside the screening length, so they are not point charges.

Because $D\propto\sqrt n$, the correction fades as the density falls, and the law $p^{-3/16}$ is recovered in the dilute limit, provided that interstitials still supply nearly all the charge. The approach is slow: with the inputs used here the estimate still gives $s=-0.200$ at 760 Torr, where holes already number about 0.04 per electron, so this example has no clean range of ideal behaviour. At $10^{18}\ \mathrm{cm^{-3}}$ and the same temperature, $D$ would be about 2.6. The estimate itself is then unreliable, and the ideal exponent should not be assumed. The numerical output below lists most of the values with more digits.

## Numbers as computed

```
temperature: 1200 K
kT: 0.10341 eV
electron mass: 0.2, hole mass: 2.0 (free masses)
relative permittivity: 9.0
interstitial site density Ns: 1.00e+22 cm^-3
ion formation free energy g: 3.40 eV
reference pressure p0: 760.0 Torr
band density Nc: 1.7956e+19 cm^-3
constant K: 3.0426e+65 cm^-12
reaction coefficients In2O3, ion, e, O2: [-1/2, 1, 3, 3/4]
p = 0.01 Torr: n formula 2.5424e+17 cm^-3
  n counted 2.5424e+17 cm^-3
  ion density 8.4747e+16 cm^-3
p = 1 Torr: n formula 1.0721e+17 cm^-3
  n counted 1.0721e+17 cm^-3
  ion density 3.5737e+16 cm^-3
p = 100 Torr: n formula 4.5211e+16 cm^-3
  n counted 4.5210e+16 cm^-3
  ion density 1.5070e+16 cm^-3
exponent from counting: -0.18750
exponent -3/16: -0.18750
n gain per tenfold pressure drop: 1.5399
pressure drop factor that doubles n: 40.32
Effects below are at 1 Torr
electron chemical potential: -0.5295 eV
filled fraction of sites: 3.57e-06
exponent, vacancies only: -0.16667
exponent, vacancies give 10% of charge: -0.18590
exponent, fixed donors give 10%: -0.18243
degeneracy parameter r: 0.00211
degeneracy change of n: -0.158 %
exponent with degeneracy: -0.18720
hot band gap: 2.0 eV
hole to electron ratio: 3.54e-03
screening length, ideal n: 10.95 nm
electron thermal wavelength: 4.81 nm
screening shift of ion: -0.0657 eV
screening shift of electron: -0.0073 eV
screening D, self-consistent: 0.9552
screening change of n: 27.0 %
exponent with screening estimate: -0.2129
capture depth: 0.10 eV
ratio of 2+ to 3+ ions: 0.0311
non-parabolicity: 0.4 per eV
non-parabolic Nc factor: 1.1606
non-parabolic n factor: 1.1182
```
